# A Symmetric Diffraction Peak Measures Normal Spacing, Not In-Plane Strain: a program that tests the result

```python
# RESULT UNDER TEST: a symmetric theta-2theta peak gives the NORMAL lattice
# parameter a_n of a film, not its in-plane strain e_p. For a cubic (001) film
# with a free surface, e_n = -D*e_p, D = 2*C12/C11 (isotropic: 2*nu/(1-nu)).
# Symbols: a_s substrate, a0 unstrained film, a_p in-plane film parameter (nm);
# e_n, e_p strains relative to a0; R relaxation = (a_p-a_s)/(a0-a_s).
# Independent roads: minimized bond energy and explicit sums over atoms.
import numpy as np
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.constants import physical_constants

# Rough typical inputs: SiGe with about 20 % Ge on Si(001), Cu K-alpha
a_s, a0, wavelength = 0.5431, 0.5475, 0.1541       # nm
C11, C12 = 160.0, 62.0                             # GPa
thickness, substrate_thickness = 50.0, 0.5e6       # nm
ge_fraction = 0.20
D = 2 * C12 / C11


def two_theta(d):
    return 2 * np.degrees(np.arcsin(wavelength / (2 * d)))


# ---------- bond-length and bond-angle energy of a diamond lattice ----------
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
PAIRS = np.triu_indices(4, 1)


def bond_energy(ex, ey, ez, angle_weight):
    vectors = BONDS * (1 + np.array([ex, ey, ez]))
    dots = vectors @ vectors.T
    stretch = np.sum((np.diag(dots) - 3)**2)
    bend = np.sum((dots[PAIRS] + 1)**2)
    return stretch + angle_weight * bend


def elastic_constants(w, h=1e-4):
    c11 = (bond_energy(h, 0, 0, w) + bond_energy(-h, 0, 0, w)) / h**2
    c12 = (bond_energy(h, h, 0, w) + bond_energy(-h, -h, 0, w)
           - bond_energy(h, -h, 0, w) - bond_energy(-h, h, 0, w)) / (4 * h**2)
    return c11, c12


def relaxed_normal_strain(e_in, w, h=1e-5):
    def slope(ez):
        return (bond_energy(e_in, e_in, ez + h, w)
                - bond_energy(e_in, e_in, ez - h, w)) / (2 * h)
    return brentq(slope, -0.05, 0.05, xtol=1e-14)


# choose the angle weight so that the model has the film's ratio C12/C11
weight = brentq(lambda w: elastic_constants(w)[1] / elastic_constants(w)[0]
                - C12 / C11, 0.01, 5.0)
m11, m12 = elastic_constants(weight)
small = 1e-4
small_normal = relaxed_normal_strain(small, weight)
assert abs(small_normal / small + D) < 1e-3 * D
# biaxial modulus: relaxed energy density equals modulus * strain^2
biaxial_modulus = C11 + C12 - 2 * C12**2 / C11
model_modulus = (bond_energy(small, small, small_normal, weight)
                 / small**2 * C11 / m11)
assert abs(model_modulus / biaxial_modulus - 1) < 1e-3

# isotropic film: solve Hooke's law for in-plane stresses only
nu = 0.30
compliance = (1 + nu) * np.eye(3) - nu * np.ones((3, 3))
iso_strain = compliance @ np.array([1.0, 1.0, 0.0])
iso_ratio = iso_strain[2] / iso_strain[0]
assert abs(iso_ratio + 2 * nu / (1 - nu)) < 1e-12

# a stable crystal with negative C12: the two strains have the same sign
odd_weight = 3.0
o11, o12 = elastic_constants(odd_weight)
assert o12 < 0 and o11 - o12 > 0 and o11 + 2 * o12 > 0
odd_ratio = relaxed_normal_strain(small, odd_weight) / small
assert odd_ratio > 0

# ---------- the coherent film ----------
e_p = a_s / a0 - 1
e_n = -D * e_p
a_n = a0 * (1 + e_n)
stress = biaxial_modulus * e_p
tt_sub, tt_free, tt_film = (two_theta(a / 4) for a in (a_s, a0, a_n))
shift = tt_film - tt_free
theta_free = np.radians(tt_free / 2)
shift_linear = np.degrees(-2 * np.tan(theta_free) * e_n)
assert abs(shift_linear / shift - 1) < 0.02        # second order in strain
apparent_sub = a_n / a_s - 1
misfit = a0 / a_s - 1
assert abs(apparent_sub - (1 + D) * misfit) < 1e-12

# ---------- diffraction from explicit atoms ----------
FCC = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
BASIS = np.vstack([FCC, FCC + 0.25])
CELLS = np.array([[i, j, k] for i in range(4) for j in range(4)
                  for k in range(8)], float)
FRACTIONAL = (CELLS[:, None, :] + BASIS[None, :, :]).reshape(-1, 3)


def peak_spacings(a_in, a_norm):
    """Spacings read from the 004 and 224 intensity maxima."""
    atoms = FRACTIONAL * np.array([a_in, a_in, a_norm])

    def minus_intensity(h, l):
        phase = 2 * np.pi / a0 * (atoms @ np.array([h, h, l]))
        return -abs(np.exp(1j * phase).mean())**2
    sym = minimize_scalar(lambda l: minus_intensity(0.0, l),
                          bounds=(3.9, 4.1), method="bounded",
                          options={"xatol": 1e-10})
    start = np.array([[2.0, 4.0], [2.02, 4.0], [2.0, 4.02]])
    inc = minimize(lambda p: minus_intensity(*p), start[0],
                   method="Nelder-Mead",
                   options={"initial_simplex": start, "xatol": 1e-9,
                            "fatol": 1e-14})
    h, l = inc.x
    return a0 / sym.x, a0 / np.sqrt(2 * h**2 + l**2)


# film whose normal spacing comes from the energy, not from the linear law
e_n_model = relaxed_normal_strain(e_p, weight)
a_n_model = a0 * (1 + e_n_model)
d004, d224 = peak_spacings(a_s, a_n_model)
assert abs(4 * d004 / a_n_model - 1) < 1e-6
# stretch the same film in its plane at fixed normal spacing
d004_wide, d224_wide = peak_spacings(1.02 * a_s, a_n_model)
assert abs(d004_wide / d004 - 1) < 1e-7
assert d224_wide / d224 - 1 > 1e-3
# recover the in-plane strain from the two peaks
a_n_read = 4 * d004
a_p_read = np.sqrt(8 / (1 / d224**2 - 16 / a_n_read**2))
a0_read = (a_n_read + D * a_p_read) / (1 + D)
e_p_read = a_p_read / a0_read - 1
assert abs(a_p_read / a_s - 1) < 1e-6
assert abs(e_p_read / e_p - 1) < 0.01              # finite-strain elasticity

# ---------- films that share one 004 peak ----------
family = []
for R in (0.0, 0.5, 1.0, 1.1):
    m = apparent_sub / (1 + D * (1 - R))
    a0_R = a_s * (1 + m)
    a_p_R = a_s + R * (a0_R - a_s)
    e_R = -(1 - R) * m / (1 + m)
    a_n_R = a0_R * (1 + relaxed_normal_strain(a_p_R / a0_R - 1, weight))
    assert abs(two_theta(a_n_R / 4) - tt_film) < 0.01   # finite strain
    assert abs(e_R - (a_p_R / a0_R - 1)) < 1e-12
    d_inclined = 1 / np.sqrt(8 / a_p_R**2 + 16 / a_n**2)
    family.append((R, a0_R, e_R, two_theta(d_inclined)))
assert family[0][2] < 0 and abs(family[2][2]) < 1e-12 and family[3][2] > 0
assert abs(family[0][3] - family[2][3]) > 0.1

# ---------- neglected effects ----------


def strain_from_004(a_norm, a_ref=a0, factor=D):
    return -(a_norm / a_ref - 1) / factor


err_finite = strain_from_004(a_n_model) - e_p
# refraction: shorter path to the answer checked against Snell plus Bragg
r_e = physical_constants["classical electron radius"][0] * 1e9
electrons = 8 * ((1 - ge_fraction) * 14 + ge_fraction * 32) / (a_s**2 * a_n)
delta = r_e * wavelength**2 * electrons / (2 * np.pi)
theta_b = np.radians(tt_film / 2)
theta_in = np.arcsin(wavelength / (1 - delta) / (2 * a_n / 4))
theta_out = np.arccos((1 - delta) * np.cos(theta_in))
refraction_shift = theta_out - theta_b
assert abs(refraction_shift * np.sin(2 * theta_b) / (2 * delta) - 1) < 1e-3
err_refraction = strain_from_004(2 * wavelength / np.sin(theta_out)) - e_p
# substrate stretch and bending, equal moduli: force and moment balance
ratio = thickness / substrate_thickness
balance = np.array([[1 + ratio, ratio / 2], [ratio / 2, 1 / 12 + ratio / 4]])
mean_strain, bend_strain = np.linalg.solve(balance,
                                           [-ratio * e_p, -ratio * e_p / 2])
interface_strain = mean_strain + bend_strain / 2
assert abs(interface_strain / (-4 * ratio * e_p) - 1) < 1e-3
expansion, drift = 3e-6, 10.0                      # 1/K (rough), K
err_drift = strain_from_004(a_n * (1 + expansion * drift)) - e_p
a0_per_percent = (a0 - a_s) / (100 * ge_fraction)
err_composition = strain_from_004(a_n, a_ref=a0 + a0_per_percent) - e_p
err_factor = strain_from_004(a_n, factor=1.05 * D) - e_p
# peak width from an explicit sum over the film's atomic planes
planes = np.arange(round(thickness / (a_n / 4))) * a_n / 4


def plane_intensity(theta):
    q = 4 * np.pi * np.sin(theta) / wavelength
    return abs(np.exp(1j * q * planes).mean())**2


guess = wavelength / (2 * thickness * np.cos(theta_b))
upper = brentq(lambda t: plane_intensity(t) - 0.5, theta_b, theta_b + guess)
lower = brentq(lambda t: plane_intensity(t) - 0.5, theta_b - guess, theta_b)
width = 2 * (upper - lower)
assert abs(width * thickness * np.cos(theta_b) / wavelength - 0.886) < 0.01

print(f"Substrate a_s, unstrained film a0: {a_s:.4f}, {a0:.4f} nm")
print(f"Wavelength: {wavelength:.4f} nm; film thickness: {thickness:.0f} nm")
print(f"C11, C12: {C11:.0f}, {C12:.0f} GPa; D = 2 C12/C11: {D:.3f}")
print(f"Small-strain e_n/e_p from bond energy: {small_normal/small:.4f}")
print(f"Isotropic e_n/e_p at nu = {nu:.2f}: {iso_ratio:.3f}")
print(f"Model with C12/C11 = {o12/o11:.3f}: e_n/e_p = {odd_ratio:+.3f}")
print(f"True in-plane strain e_p: {100*e_p:+.3f} %")
print(f"Normal strain e_n: {100*e_n:+.3f} %")
print(f"Normal lattice parameter a_n: {a_n:.5f} nm")
print(f"Biaxial modulus: {biaxial_modulus:.1f} GPa")
print(f"In-plane stress: {stress:+.2f} GPa")
print(f"004 2theta, substrate: {tt_sub:.3f} deg")
print(f"004 2theta, unstrained film: {tt_free:.3f} deg")
print(f"004 2theta, coherent film: {tt_film:.3f} deg")
print(f"004 shift from strain: exact {shift:+.3f}, "
      f"linear {shift_linear:+.3f} deg")
print(f"Wrong reading 1 (e_n called in-plane): {100*e_n:+.3f} %")
print(f"Wrong reading 2 (substrate reference): {100*apparent_sub:+.3f} %")
print(f"Misfit (a0-a_s)/a_s: {100*misfit:+.3f} %")
print("Films sharing the same 004 peak:")
for R, a0_R, e_R, tt_R in family:
    print(f"  R = {R:.1f}: a0 = {a0_R:.5f} nm, e_p = {100*e_R+0.0:+.3f} %, "
          f"224 2theta = {tt_R:.3f} deg")
print("Atom-sum test film, read from 004 and 224:")
print(f"  d004 = {d004:.6f} nm, d224 = {d224:.6f} nm")
print(f"  a_n = {a_n_read:.5f}, a_p = {a_p_read:.5f}, "
      f"a0 = {a0_read:.5f} nm")
print(f"  recovered e_p = {100*e_p_read:+.3f} %")
print(f"In-plane stretch of 2 %: d004 change "
      f"{100*abs(d004_wide/d004-1):.4f} %, "
      f"d224 change {100*(d224_wide/d224-1):+.3f} %")
print("Errors in e_p inferred from 004 alone (percentage points):")
print(f"  finite-strain elasticity (model): {100*err_finite:+.4f}")
print(f"  refraction: {100*err_refraction:+.4f}")
print(f"  temperature drift of {drift:.0f} K: {100*err_drift:+.4f}")
print(f"  a0 for 1 at.% more Ge: {100*err_composition:+.4f}")
print(f"  D too large by 5 %: {100*err_factor:+.4f}")
print(f"Rough expansion coefficient used: {expansion:.1e} 1/K")
print(f"Refraction decrement: {delta:.2e}; 2theta shift: "
      f"{np.degrees(2*refraction_shift):.4f} deg")
print(f"Substrate thickness: {substrate_thickness/1e6:.1f} mm; "
      f"interface strain: {100*interface_strain:+.5f} %")
print(f"004 full width at half maximum (2theta): {np.degrees(width):.3f} deg")
print("verified")
```

Printed output:

```
Substrate a_s, unstrained film a0: 0.5431, 0.5475 nm
Wavelength: 0.1541 nm; film thickness: 50 nm
C11, C12: 160, 62 GPa; D = 2 C12/C11: 0.775
Small-strain e_n/e_p from bond energy: -0.7751
Isotropic e_n/e_p at nu = 0.30: -0.857
Model with C12/C11 = -0.091: e_n/e_p = +0.182
True in-plane strain e_p: -0.804 %
Normal strain e_n: +0.623 %
Normal lattice parameter a_n: 0.55091 nm
Biaxial modulus: 173.9 GPa
In-plane stress: -1.40 GPa
004 2theta, substrate: 69.150 deg
004 2theta, unstrained film: 68.516 deg
004 2theta, coherent film: 68.034 deg
004 shift from strain: exact -0.482, linear -0.486 deg
Wrong reading 1 (e_n called in-plane): +0.623 %
Wrong reading 2 (substrate reference): +1.438 %
Misfit (a0-a_s)/a_s: +0.810 %
Films sharing the same 004 peak:
  R = 0.0: a0 = 0.54750 nm, e_p = -0.804 %, 224 2theta = 87.018 deg
  R = 0.5: a0 = 0.54873 nm, e_p = -0.513 %, 224 2theta = 86.828 deg
  R = 1.0: a0 = 0.55091 nm, e_p = +0.000 %, 224 2theta = 86.498 deg
  R = 1.1: a0 = 0.55157 nm, e_p = +0.153 %, 224 2theta = 86.400 deg
Atom-sum test film, read from 004 and 224:
  d004 = 0.137721 nm, d224 = 0.111912 nm
  a_n = 0.55089, a_p = 0.54310, a0 = 0.54749 nm
  recovered e_p = -0.801 %
In-plane stretch of 2 %: d004 change 0.0000 %, d224 change +0.666 %
Errors in e_p inferred from 004 alone (percentage points):
  finite-strain elasticity (model): +0.0057
  refraction: +0.0038
  temperature drift of 10 K: -0.0039
  a0 for 1 at.% more Ge: +0.0522
  D too large by 5 %: +0.0383
Rough expansion coefficient used: 3.0e-06 1/K
Refraction decrement: 9.23e-06; 2theta shift: 0.0023 deg
Substrate thickness: 0.5 mm; interface strain: +0.00032 %
004 full width at half maximum (2theta): 0.189 deg
verified
```
